\section*{Electrode Width and Mobility in Unpatterned Oxide Thin-Film Transistors}

\section{The claim}

Q: I have a transistor with an unpatterned amorphous TiO$_2$ film on oxidized silicon. The silicon is the common gate. Source and drain are rectangles evaporated through a mask, $W=500\,\mu$m wide, with a gap $L=100\,\mu$m. The channel width is the electrode width, so I put $W/L=5$ into the current formula and read off the mobility. Some current must bulge out at the two ends, but surely that is a small edge correction.

A: Where does the film stop conducting?

Q: It doesn't. The gate is under all of it.

A: Then $W$ is the width of the metal, and the width of the current is still unknown. Let us derive the current without assuming it. Take an isotropic film, constant mobility $\mu$, gate capacitance per area $C$, and ideal contacts, so that the film under each electrode has that electrode's potential. Let the gap be much larger than the gate-oxide thickness, so that the local electron density depends on the local potential $V$ alone (the gradual-channel approximation). With the source at $V=0$ and $V_o=V_G-V_T$, the sheet current density is
\begin{equation}
\mathbf J=-\mu C\,(V_o-V)\nabla V,\qquad \nabla\cdot\mathbf J=0 .
\end{equation}
This holds for $0\le V\le V_D<V_o$.

Q: That is nonlinear. Does each drain voltage need its own solution?

A: No. Define
\begin{equation}
\psi=V_oV-\tfrac12V^2,\qquad \nabla\psi=(V_o-V)\nabla V .
\end{equation}
Then $\mathbf J=-\mu C\nabla\psi$, and current conservation gives $\nabla^2\psi=0$. On the source $\psi=0$; on the drain $\psi=\psi_D=V_oV_D-V_D^2/2$; at an insulating film edge the normal derivative vanishes. Write $\psi=\psi_D\varphi$, where $\varphi$ is harmonic, 0 on the source and 1 on the drain. Counting current into the drain terminal as positive,
\begin{equation}
I=\mu C S\left(V_oV_D-\tfrac12V_D^2\right),\qquad
S=\int_{\rm drain}\frac{\partial\varphi}{\partial n}\,d\ell ,
\label{current}
\end{equation}
with $n$ pointing from the film into the drain. The number $S$ depends on geometry alone.

If the film is cut to the electrode width, $\varphi=x/L+1/2$ in the gap $|x|<L/2$, and $S=W/L$. That is the case your formula describes.

\section{The sign of the error}

Q: Suppose the film is not cut. Could the spreading reduce the current, since the paths are longer?

A: The extra paths are longer, but they are in parallel with the short ones. To prove the sign, multiply $\nabla^2\varphi=0$ by $\varphi$ and integrate over the film:
\begin{equation}
\int|\nabla\varphi|^2dA=\oint\varphi\,\frac{\partial\varphi}{\partial n}\,d\ell=S .
\end{equation}
The source contributes nothing because $\varphi=0$ there, and on the drain $\varphi=1$. On an infinite film no net current goes to infinity, so $|\nabla\varphi|$ falls at least as $1/r^2$ and the distant circle contributes nothing.

Now keep only the part of the integral in the rectangle between the electrodes. For each $y$ with $|y|<W/2$, the Cauchy--Schwarz inequality gives
\begin{equation}
\int_{-L/2}^{L/2}(\partial_x\varphi)^2dx\ \ge\ \frac1L\left(\int_{-L/2}^{L/2}\partial_x\varphi\,dx\right)^2=\frac1L .
\end{equation}
Integrating over $y$ gives at least $W/L$. The film outside the rectangle adds a positive amount, so $S>W/L$.

You extract the mobility from the slope of the transfer curve. From Eq.~\eqref{current}, $dI/dV_G=\mu CSV_D$, hence
\begin{equation}
\mu_{\rm ext}=\frac{L}{WCV_D}\frac{dI}{dV_G}=F\mu,\qquad F=\frac{SL}{W}>1 .
\end{equation}

Q: I could use the saturation current instead.

A: Letting $V_D\to V_o$ in Eq.~\eqref{current} gives $I\to\mu CSV_o^2/2$. The same $S$ appears, so the same $F$ does too. Agreement between your linear and saturation mobilities would not reveal this error.

\section{The size of the error}

Q: Fine, the sign is settled. I still expect a few per cent.

A: For that we need $S$, and one more length: the electrode depth $D$ along the current direction. What is yours?

Q: $200\,\mu$m. I did not think it mattered.

A: We shall see. Let the film be infinite. By mirror symmetry no current crosses the axis $y=0$ outside the metal, so we can solve the upper half and double the current. The upper half is a polygon: the half-plane with two rectangular notches of height $W/2$. Put $z=x+iy$ and map the upper half of a $t$-plane onto it. Let $t=\pm1$ go to the inner feet of the electrodes, $\pm b$ to their inner top corners, $\pm c$ to their outer top corners, and $\pm d$ to their outer feet, with $1<b<c<d$.

Along the real $t$-axis the direction of the boundary is the argument of $dz/dt$. A factor $(t-t_j)^{\alpha/\pi-1}$ changes that argument by $\pi-\alpha$ as $t$ passes $t_j$ from left to right, because $\arg(t-t_j)$ drops from $\pi$ to 0. This is the turn required at a corner with interior angle $\alpha$. The film has $\alpha=\pi/2$ at the feet (exponent $-1/2$) and $\alpha=3\pi/2$ at the top corners (exponent $+1/2$). Therefore
\begin{equation}
\frac{dz}{dt}=A\sqrt{\frac{(t^2-b^2)(t^2-c^2)}{(t^2-1)(t^2-d^2)}} .
\label{sc}
\end{equation}
Let $f(t)$ be the modulus of the square root. The side lengths fix the constants:
\begin{align}
A\int_0^1 f\,dt&=\frac L2, & A\int_1^b f\,dt&=\frac W2,\\
A\int_b^c f\,dt&=D, & A\int_c^d f\,dt&=\frac W2 .
\end{align}
Dividing by the first equation removes $A$ and leaves three equations for $b,c,d$, solved numerically. Your electrodes give $b=1752.3$, $c=16101$ and $d=22838$.

Q: How does this give a current? The electrodes are now just intervals on a line.

A: A conformal map keeps Laplace's equation and the insulating condition. It also keeps $\int\partial_n\varphi\,d\ell$, since lengths are multiplied by the factor that divides gradients. So we may map again, to a shape where the current is uniform:
\begin{equation}
w=\int_0^t\frac{ds}{\sqrt{(1-s^2)(d^2-s^2)}} .
\end{equation}
Its four exponents $-1/2$ mean four right angles: the image is a rectangle. The electrodes $1<|t|<d$ become its vertical sides, and the insulating parts become its bottom and top.

For half the bottom side, set $s=\sin\theta$ and $k=1/d$:
\begin{equation}
\int_0^1\!\frac{ds}{\sqrt{(1-s^2)(d^2-s^2)}}
=\frac1d\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{1-k^2\sin^2\theta}}
=\frac{K(k)}d .
\end{equation}
This defines the complete elliptic integral $K$ as a function of its modulus. For the height, go up the symmetry line $s=i\tau$ and set $\tau=\tan\theta$. With $k'^2=1-k^2$,
\begin{align}
\int_0^\infty\!\frac{d\tau}{\sqrt{(1+\tau^2)(d^2+\tau^2)}}
&=\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{d^2\cos^2\theta+\sin^2\theta}}\nonumber\\
&=\frac1d\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{1-k'^2\sin^2\theta}}=\frac{K(k')}d .
\end{align}
The rectangle has length $2K(k)/d$ along the current and width $K(k')/d$ across it. Each half-film contributes $K(k')/[2K(k)]$, and the two halves add:
\begin{equation}
S=\frac{K(k')}{K(k)},\qquad k=\frac1d .
\end{equation}

Q: And the number?

A: Here $k$ is tiny, so it can be done by hand. First, $K(k)\simeq\pi/2$. Next, with $\tau=\tan\theta$,
\begin{equation}
K(k')=\int_0^\infty\frac{d\tau}{\sqrt{(1+\tau^2)(1+k^2\tau^2)}} .
\end{equation}
Split at $\tau_m$ with $1\ll\tau_m\ll1/k$. Below it drop $k^2\tau^2$, which gives $\operatorname{arsinh}\tau_m\simeq\ln(2\tau_m)$. Above it replace $1+\tau^2$ by $\tau^2$, which gives $\operatorname{arsinh}[1/(k\tau_m)]\simeq\ln[2/(k\tau_m)]$. The sum is $\ln(4/k)=\ln(4d)$, so
\begin{equation}
S\simeq\frac2\pi\ln(4\times22838)=7.27,\qquad
F=\frac{7.27}{5}=1.45 .
\end{equation}
A film with $\mu=0.50$ cm$^2$/Vs would be reported as 0.73 cm$^2$/Vs.

Q: Forty-five per cent! I would like to see that without the elliptic integrals.

A: A finite-volume solution of the film equation, on a film reaching 20 mm beyond the electrodes, gives $S=7.274$ on its finer grid; the map gives 7.272. Solving the nonlinear equation at $V_D=1$ V for overdrives of 19 and 21 V, and treating the currents as your transfer data, gives $F=1.456$. At $V_D=15$ V and $V_o=20$ V the computed current is 1.001 times Eq.~\eqref{current}. The last two results use the coarser grid, on which $S$ itself is 0.13\% above the map value.

For the currents take 100 nm of SiO$_2$, so $C=34.53$ nF/cm$^2$, with $V_o=20$ V and $V_D=1$ V. The voltage factor is $20-0.5=19.5$ V$^2$, and
\begin{equation}
I=0.5\times34.53\times10^{-9}\times7.272\times19.5\ {\rm A}=2.45\,\mu{\rm A}.
\end{equation}
With $W/L=5$ in place of $S$ it would be $1.68\,\mu$A.

\section{Where the extra current flows}

Q: Perhaps the current between the electrodes is enhanced, rather than current flowing outside?

A: Look at the midline $x=0$, which is $t=i\tau$. Equation~\eqref{sc} gives the height reached there,
\begin{equation}
y(\tau)=A\int_0^\tau\sqrt{\frac{(b^2+s^2)(c^2+s^2)}{(1+s^2)(d^2+s^2)}}\,ds ,
\end{equation}
and uniform flow in the rectangle gives the share of current below that height,
\begin{equation}
p(\tau)=\frac1{K(k')}\int_0^{\arctan\tau}\frac{d\theta}{\sqrt{1-k'^2\sin^2\theta}} .
\end{equation}
Setting $y=W/2$ gives $p=0.678$, and the finite-volume solution gives the same share to three digits. The nominal channel thus carries $0.678\times7.272=4.93$ at the midline, slightly less than 5. The remaining 2.34, about a third of the total, crosses the midline outside it.

\section{Wide electrodes, deep electrodes}

Q: Then I will use wide electrodes.

A: That helps, slowly. With $L=100\,\mu$m and $D=200\,\mu$m held fixed:
\begin{center}
\begin{tabular}{cccccc}
$W/L$ & 1 & 2 & 5 & 10 & 20\\
$F$ & 3.07 & 2.07 & 1.45 & 1.24 & 1.13
\end{tabular}
\end{center}
The excess $S-W/L=(F-1)W/L$ rises only from 2.07 to 2.57 along this row, while $W/L$ grows twentyfold. The relative error therefore falls nearly as $L/W$. At $W/L=20$ it is still 13\%.

Q: If the excess is nearly constant, I can add a standard width, say $2.3L$, and be done.

A: That number belongs to your electrode depth. With $W=500\,\mu$m and $L=100\,\mu$m fixed, $F$ is 1.37 for $D=50\,\mu$m and 1.58 for $D=800\,\mu$m. There is no upper limit on an infinite film. To see why, let $D$ be very large and look at distances $r$ from the gap with $L,W\ll r\ll D$. In the upper half-film the drain then looks like the positive $x$-axis and the source like the negative one. With polar angle $\theta$,
\begin{equation}
\varphi\simeq1-\frac\theta\pi,\qquad |\nabla\varphi|\simeq\frac1{\pi r} .
\end{equation}
One long side of the drain collects $\int dr/(\pi r)$, and there are two such sides. Hence
\begin{equation}
\frac{dS}{d\ln D}\to\frac2\pi\simeq0.6366 .
\end{equation}
For $W=L$, going from $D=1000L$ to $D=2000L$ in the full map gives 0.6358. Your electrodes are far from this limit, but they already show the growth. A finite film ends it, since current cannot spread past the film edge.

\section{Remedies}

Q: So I must pattern the film. How closely must it fit?

A: Suppose the film is an island that extends a distance $e$ beyond the electrodes on all sides. The finite-volume solution for your $W$, $L$ and $D$ gives:
\begin{center}
\begin{tabular}{cccccc}
$e$ ($\mu$m) & 10 & 50 & 100 & 200 & 1000\\
$F$ & 1.04 & 1.14 & 1.22 & 1.30 & 1.43
\end{tabular}
\end{center}
An overhang equal to the gap already produces about half of the infinite-film excess. For this geometry, keeping the error below 4\% requires an overhang of no more than about a tenth of the gap. Patterning the gate would serve equally well if the ungated film did not conduct.

Q: My samples are finished. Can I save the data?

A: Compute $S$ for the real layout and use it in place of $W/L$. Or, if you have two widths with the same $L$, $D$ and film, use the difference of their currents. Write $S=W/L+\delta(W)$. The difference method leaves
\begin{equation}
F_{\rm diff}=L\frac{\Delta S}{\Delta W}=1+L\frac{\Delta\delta}{\Delta W} ,
\end{equation}
so a constant $\delta$ would cancel completely. For widths of 500 and 1000 $\mu$m, $S$ is 7.272 and 12.406, and
\begin{equation}
F_{\rm diff}=\frac{100\,(12.406-7.272)}{500}=1.027 .
\end{equation}
With ideal contacts, the error drops from 45\% to 2.7\%. It does not vanish, because $\delta$ still grows slowly with $W$.

\section{Contacts and the real device}

Q: Real contacts have resistance, which lowers the current. Might the two errors cancel?

A: They oppose each other. Let the contact resistivity be $\rho_c$ and the sheet conductance $\sigma_s=\mu CV_o$ at small $V_D$. Under an electrode at potential $V_e$, the current lost from the film per area is $(V-V_e)/\rho_c$. With $\xi$ measured inward from a straight edge,
\begin{equation}
\sigma_s\frac{d^2V}{d\xi^2}=\frac{V-V_e}{\rho_c}
\ \Rightarrow\ V-V_e\propto e^{-\xi/L_T},\qquad L_T=\sqrt{\rho_c\sigma_s} .
\end{equation}
At the edge, $|V-V_e|=L_T|dV/d\xi|$. This is the drop that an extra length $L_T$ of film would cause before an ideal electrode. For $L_T$ much smaller than the other lengths, every edge thus retreats by $L_T$: $L$ becomes $L+2L_T$, while $W$ and $D$ each lose $2L_T$.

Take $\rho_c=0.1\ \Omega\,$cm$^2$ as a rough value. With $\sigma_s=0.345\,\mu$S, $L_T=1.86\,\mu$m. The retreat rule predicts a current loss of 3.35\%, and a finite-volume solution with the contact resistivity included gives about 3.3\%, both relative to ideal contacts. (The finer grid gives 3.27\%; the second decimal is not converged and can move by about 0.03 on further refinement.)

If $\rho_c$ does not depend on gate voltage, the mobility suffers more than the current. The fractional loss is proportional to $L_T\propto\sigma_s^{1/2}$ at leading order, so $I\propto\sigma_s(1-a\sigma_s^{1/2})$ and $dI/d\sigma_s\propto1-\tfrac32a\sigma_s^{1/2}$. The loss in slope is one and a half times the loss in current, about 5\%. $F$ then falls from 1.45 to 1.38. If instead $\rho_c$ falls as the gate voltage rises, the loss in slope is smaller, and a steep enough fall turns it into a gain. Poorer contacts could hide the fringing error, but a mobility that came out right in that way would be an accident.

Q: How close is all this to my actual device?

A: The electrode dimensions are the ones you gave. The oxide thickness, the mobility, the contact resistivity and the 20 V overdrive are rough assumed values, not measurements of your device. Mobility and contact resistivity vary widely with film preparation. With ideal contacts $F$ does not depend on $\mu$, so the geometric result survives a poor guess of the mobility. The contact correction does not: it is proportional to $L_T$, so at given overdrive it grows as $\sqrt{\rho_c\mu}$ while it is small. Of the departures estimated here, contact resistance matters most. The channel holds $4.3\times10^{12}$ electrons/cm$^2$. For one spin-degenerate two-dimensional band with the free-electron mass at 300 K, its finite density of states changes the gate capacitance by about 0.16\%. The oxide is $10^{-3}$ of the gap in thickness, which supports the gradual-channel approximation. The oxide field, estimated as $V_G$ divided by the oxide thickness, is about 2.5 MV/cm, below the rough 10 MV/cm at which good SiO$_2$ breaks down. For a rough barrier of 3 eV, the zero-temperature Fowler--Nordheim formula gives about $10^{-33}$ A/cm$^2$. Room temperature or a somewhat lower barrier raises this by several powers of ten, but ideal tunnelling remains negligible; leakage through defects is not included and should be measured, since the whole film lies over the gate.

Q: Traps make the mobility of an amorphous oxide depend on gate voltage. Does that spoil the geometry?

A: Not if the film is uniform and its sheet conductance is a local function $\sigma(V)$ at given gate voltage. Replace $\psi$ by $\Psi=\int_0^V\sigma(u)\,du$. Then $\mathbf J=-\nabla\Psi$, $\nabla^2\Psi=0$, and $I=S\,\Psi(V_D)$ with the same $S$. An unpatterned device still carries $SL/W$ times the current of one cut to width. What changes is the meaning of the mobility taken from the slope, which then includes the gate dependence of the trapping.

Q: And if the film varies from place to place, or there are other electrodes nearby?

A: Then this $S$ need not apply, and the film equation should be solved for that layout. For your isolated pair on a large uniform film, $W$ is the width of the metal, and the width to use with the gap $L$ is $SL=727\,\mu$m, before the contact correction. The other computed values are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Electrode width W, gap L, depth D: 500, 100, 200 um
True mobility (input): 0.50 cm2/Vs
SiO2 thickness, relative permittivity: 100 nm, 3.9
VG, VT, VD: 25, 5, 1 V
Gate capacitance: 34.53 nF/cm2
Sheet conductance at VD->0: 0.3453 uS per square
Map parameters b, c, d (a=1): 1752.3, 16101, 22838
Nominal shape factor W/L: 5.0000
Exact shape factor S: 7.2718
Film solution S, coarse and fine: 7.2816, 7.2739
Inflation factor F: 1.4544
Effective width S*L: 727.2 um
Extracted mobility F*mu: 0.7272 cm2/Vs
F from simulated transfer curve: 1.4563
Drain current, full film: 2.4483 uA
Drain current, nominal W/L: 1.6834 uA
Midline share within |y|<W/2, map: 0.6783
Midline share within |y|<W/2, film solution: 0.6782
S times that share (map): 4.9328
Nonlinear current / law at VD=15 V: 1.00106
F at W/L=1 (L, D fixed): 3.0676
F at W/L=2 (L, D fixed): 2.0689
F at W/L=5 (L, D fixed): 1.4544
F at W/L=10 (L, D fixed): 1.2406
F at W/L=20 (L, D fixed): 1.1283
F at D=50 um (W, L fixed): 1.3712
F at D=100 um (W, L fixed): 1.4075
F at D=200 um (W, L fixed): 1.4544
F at D=400 um (W, L fixed): 1.5113
F at D=800 um (W, L fixed): 1.5772
F with film overhang 10 um all round: 1.038
F with film overhang 50 um all round: 1.144
F with film overhang 100 um all round: 1.221
F with film overhang 200 um all round: 1.303
F with film overhang 1000 um all round: 1.432
dS/dlnD for deep electrodes: 0.63577; 2/pi: 0.63662
S at doubled width 1000 um: 12.4059
F left by the width-difference method: 1.0268
Contact resistivity (rough input): 0.10 ohm cm2
Transfer length: 1.858 um
Current loss by contacts, edge rule: 3.35 %
Current loss by contacts, film solution: 3.27 %
F from transconductance with contacts: 1.3822
Upper bound on oxide field VG/t_ox: 2.50 MV/cm
Tunnel barrier, oxide mass (rough): 3.0 eV, 0.42 m_e
Fowler-Nordheim leakage: 8.4e-34 A/cm2
Channel electron density: 4.311e+12 1/cm2
Density / (2D state density*kT), mass m_e, 300 K: 0.399
Gate / channel capacitance: 0.157 %
Oxide thickness / gap: 1.0e-03
Mean lateral field VD/L: 100 V/cm
\end{verbatim}
